# Largest energy transfer from a 100 eV argon ion to carbon

## Problem

A porous SiCOH film, a low-k dielectric whose pore walls carry methyl groups, is exposed to a plasma. An argon ion of kinetic energy $E=100$ eV strikes a carbon atom in the film. Treat the carbon first as a free atom at rest. The masses are $m=39.948$ u for argon and $M=12.011$ u for carbon. The mass of the ion's missing electron is neglected.

(a) The collision is head-on and elastic. Find both final velocities and the energy $T_{\max}$ given to the carbon.

(b) Evaluate the result. Explain why the transfer is large although argon is more than three times as heavy as carbon.

(c) Show that an off-centre elastic collision transfers less. Does the head-on transfer depend on the force between the atoms?

(d) Suppose that an energy $Q$ goes into electronic excitation. Find the new head-on transfer and evaluate it for $Q=12$ eV, a rough excitation energy.

(e) A carbon atom in a solid is never quite at rest. Estimate the effect of its vibration at 300 K, using an oscillator with a quantum of 700 cm$^{-1}$, a rough value for a Si–C stretch.

(f) Discuss what the free-atom result says about carbon bound in the film. Take 4 eV as a rough Si–C bond energy.

## Solution

### (a) The head-on elastic collision

Motion is nonrelativistic: the ratio of the ion's kinetic energy to its rest energy is $2.7\times10^{-9}$. Let the positive direction be that of the incoming ion, whose speed is $v$. Afterwards the ion has velocity $v'$ and the carbon has velocity $w$. "Elastic" means that no energy enters or leaves the internal motion of either atom, so kinetic energy has the same total before and after. The two conservation laws are

$$mv=mv'+Mw,\qquad \tfrac12mv^2=\tfrac12mv'^2+\tfrac12Mw^2 .$$

The first gives $v'=v-Mw/m$. Its square, multiplied by $m$, is

$$mv'^2=mv^2-2Mvw+\frac{M^2}{m}w^2 .$$

Insert this into twice the energy equation. The terms $mv^2$ cancel, leaving

$$0=-2Mvw+\frac{M^2}{m}w^2+Mw^2
=Mw\left[\frac{m+M}{m}\,w-2v\right].$$

There are two roots. The root $w=0$ describes the state before the collision, or an ion that has missed. The other root describes the collision:

$$w=\frac{2m}{m+M}\,v .$$

Putting it back into the momentum equation gives

$$v'=v-\frac{2M}{m+M}\,v=\frac{m-M}{m+M}\,v .$$

Since $m>M$, the argon continues forward. The carbon outruns it, because $w-v'=v$: the relative speed after the collision equals the relative speed before it.

The carbon started at rest, so its final kinetic energy is the energy transferred:

$$T_{\max}=\frac12M\,\frac{4m^2v^2}{(m+M)^2}
=\frac{4mM}{(m+M)^2}\left(\frac12mv^2\right)
=\frac{4mM}{(m+M)^2}\,E .$$

The subscript "max" is justified in part (c).

### (b) Numbers, and the role of the mass difference

The fraction transferred is

$$\frac{T_{\max}}{E}=\frac{4(39.948)(12.011)}{(51.959)^2}=0.711 .$$

Thus $T_{\max}=71.1$ eV, or $1.14\times10^{-17}$ J, and the ion keeps 28.9 eV. The incoming speed is $v=\sqrt{2E/m}=21.98$ km/s. The final speeds are

$$v'=0.5377\times21.98=11.82\ \text{km/s},\qquad
w=1.5377\times21.98=33.80\ \text{km/s}.$$

To see what the mass difference does, look at the fraction that the ion keeps. It is $v'^2/v^2$, so

$$1-\frac{T_{\max}}{E}=\left(\frac{m-M}{m+M}\right)^2,
\qquad
\frac{T_{\max}}{E}=1-\left(\frac{m-M}{m+M}\right)^2 .$$

Equal masses give complete transfer. Unequal masses reduce it by the square of the relative difference $(m-M)/(m+M)$. Here the mass ratio is 3.326 and the relative difference is 0.538, but its square is only 0.289. The ion keeps more than half of its velocity and yet less than a third of its energy.

The fraction is unchanged when $m$ and $M$ are exchanged. A light projectile is therefore as badly matched to a heavy target as a heavy projectile is to a light one. Helium, about three times lighter than carbon, would transfer at most 75.0 eV at the same energy of 100 eV, close to the argon value.

A large mismatch does suppress the transfer. If $M\ll m$, then

$$\frac{T_{\max}}{E}\approx\frac{4M}{m},\qquad w\approx2v .$$

The target leaves at almost twice the ion's speed but has too little mass to carry much energy. If $M\gg m$, the fraction tends to $4m/M$: the ion bounces back with nearly all its energy. For the elements of the film, with argon kept at 100 eV, the maxima are 9.6 eV for hydrogen, 71.1 eV for carbon, 81.7 eV for oxygen and 97.0 eV for silicon. The order follows the closeness of each mass to that of argon.

### (c) Off-centre collisions and the force law

Now let the carbon recoil at an angle $\varphi$ to the incoming direction. Momentum is a vector, so the ion's final momentum is $m\mathbf v'=m\mathbf v-M\mathbf w$. Squaring it and dividing by $m$ gives

$$mv'^2=mv^2-2Mvw\cos\varphi+\frac{M^2}{m}w^2 ,$$

where $v'$ and $w$ now denote speeds. Energy conservation, $mv^2=mv'^2+Mw^2$, becomes

$$0=Mw\left[\frac{m+M}{m}\,w-2v\cos\varphi\right].$$

For a collision $w\neq0$, and therefore

$$w=\frac{2mv}{m+M}\cos\varphi,\qquad
T=\tfrac12Mw^2=T_{\max}\cos^2\varphi .$$

Since $\cos^2\varphi\le1$, no elastic collision with a free carbon atom at rest transfers more than $T_{\max}$. The maximum is reached at $\varphi=0$, the head-on case. "At most 71 eV" thus refers to the whole range of aims; a head-on elastic hit transfers the full 71 eV.

The force between the atoms did not enter part (a). It needs only to be a mutual force that conserves energy, vanishes at large separation and is repulsive enough to turn the relative motion round. The force does determine how close the atoms come. At closest approach in a head-on hit both atoms have the same velocity, $mv/(m+M)$ by momentum conservation. Their kinetic energy is then

$$\frac12(m+M)\left(\frac{mv}{m+M}\right)^2=\frac{m}{m+M}\,E ,$$

and the rest is stored as potential energy:

$$E_{\rm cm}=E-\frac{m}{m+M}E=\frac{M}{m+M}\,E=23.1\ \text{eV}.$$

This is the energy of relative motion. It is smaller than the 71.1 eV transferred, without contradiction. At closest approach the carbon has half its final speed and so $T_{\max}/4=17.8$ eV, while the ion still has 59.1 eV. As the repulsion pushes the atoms apart, the carbon gains a further 53.3 eV. Of this, 23.1 eV is the stored potential energy and 30.2 eV comes from the ion, which goes on slowing from 59.1 to 28.9 eV.

As a numerical test, Newton's equations were integrated for two repulsive potentials. One was $1000\ \text{eV}\times\exp(-r/0.03\ \text{nm})$. The other was the Ziegler–Biersack–Littmark universal potential, a screened Coulomb repulsion between the two nuclei that is approximate at this energy. Both gave a head-on transfer of 71.09 eV. In the second potential the closest approach is 0.110 nm. Unlike the transfer, this distance depends on the potential: the Kr–C and Molière screening functions give 0.118 and 0.128 nm.

The force also links the recoil angle to the impact parameter $b$, the distance by which the ion's original line of flight misses the carbon's centre. For the universal potential the trajectories give:

- $b=0.03$ nm: $\varphi=20.3^\circ$, $T=62.5$ eV;
- $b=0.06$ nm: $\varphi=39.2^\circ$, $T=42.7$ eV;
- $b=0.10$ nm: $\varphi=60.2^\circ$, $T=17.6$ eV.

Each transfer agrees with $T_{\max}\cos^2\varphi$. In the second case, for example, $71.09\times\cos^2(39.20^\circ)=42.7$ eV. In this potential, a miss by 0.10 nm, less than the head-on distance of closest approach, already reduces the transfer to about a quarter of the maximum. The value at a given $b$ is sensitive to the potential: at $b=0.10$ nm the Kr–C and Molière screening functions give 21 and 26 eV instead of 17.6 eV.

### (d) Energy lost to excitation

Let $Q\ge0$ be the energy that goes into electronic excitation. Momentum conservation is unchanged, but the head-on energy balance is now

$$\tfrac12mv^2=\tfrac12mv'^2+\tfrac12Mw^2+Q .$$

Substitution of $v'=v-Mw/m$ gives

$$Mvw-\frac{M(m+M)}{2m}\,w^2=Q .$$

Multiply by $-2m/[M(m+M)]$ and write $w_0=2mv/(m+M)$ for the elastic recoil speed:

$$w^2-w_0w+\frac{2mQ}{M(m+M)}=0,$$

$$w=\frac{w_0}{2}\left[1\pm\sqrt{1-\frac{8mQ}{M(m+M)w_0^2}}\,\right].$$

The fraction under the root simplifies when $w_0$ is inserted:

$$\frac{8mQ}{M(m+M)}\,\frac{(m+M)^2}{4m^2v^2}
=\frac{2(m+M)Q}{M\,mv^2}
=\frac{(m+M)Q}{ME}=\frac{Q}{E_{\rm cm}} .$$

Define $s=\sqrt{1-Q/E_{\rm cm}}$. To choose the sign, find the final relative velocity:

$$w-v'=\frac{m+M}{m}\,w-v=v(1\pm s)-v=\pm sv .$$

The atoms repel and do not pass through each other, so the carbon, which is in front, must be the faster one. This selects the plus sign, and

$$T=T_{\max}\left(\frac{1+s}{2}\right)^2 .$$

For $Q=0$ we have $s=1$ and recover part (a). The largest possible loss is $Q=E_{\rm cm}$. Then $s=0$, the atoms leave together, and the transfer is $T_{\max}/4$. For $Q=12$ eV,

$$s=\sqrt{1-\frac{12}{23.12}}=0.69,\qquad
T=71.09\left(\frac{1.69}{2}\right)^2\approx51\ \text{eV}.$$

An excitation of 12 eV lowers the carbon's energy by 20 eV, more than the excitation energy itself. The ion keeps the difference: the weaker rebound leaves it with a higher forward velocity.

The upper limit survives such losses at every recoil angle. With $Q\ge0$, the off-centre energy balance reads

$$Mvw\cos\varphi-\frac{M(m+M)}{2m}w^2=Q\ge0 ,$$

so $w\le w_0\cos\varphi$ and $T\le T_{\max}\cos^2\varphi$. The limit could be exceeded if internal energy were released into the motion of the atoms, which corresponds to $Q<0$. An ion does carry internal energy, since it can capture an electron. The elastic model assumes that none of this energy becomes kinetic energy of the two atoms.

### (e) Carbon that is already moving

Let the carbon have velocity $u$ along the line of impact before the collision, with $|u|<v$. In a frame moving with velocity $u$, the carbon is at rest and the ion arrives at $v-u$. Part (a) then gives the change in the carbon's velocity,

$$W=\frac{2m(v-u)}{m+M}.$$

A velocity change is the same in both frames. In the laboratory the carbon goes from $u$ to $u+W$, so its energy gain is

$$\Delta E=\tfrac12M\left[(u+W)^2-u^2\right]=\tfrac12MW(W+2u).$$

The second factor is

$$W+2u=\frac{2m(v-u)+2(m+M)u}{m+M}=\frac{2(mv+Mu)}{m+M},$$

and hence

$$\Delta E=\frac{2mM(v-u)(mv+Mu)}{(m+M)^2}.$$

Division by $T_{\max}=2m^2Mv^2/(m+M)^2$ and expansion of the product give

$$\frac{\Delta E}{T_{\max}}
=1-\left(1-\frac Mm\right)\frac uv-\frac Mm\left(\frac uv\right)^2 .$$

For $m>M$ and small $|u|/v$, carbon moving towards the ion ($u<0$) gains more energy than carbon at rest. The correction is linear in $u/v$. It can therefore matter even when the vibrational energy is tiny compared with 100 eV.

For the size of $u$, model the carbon as a harmonic oscillator of mass $M$ tied to a much heavier partner. At temperature $\Theta$ its mean energy is

$$\hbar\omega\left(\frac12+\frac1{e^{\hbar\omega/k\Theta}-1}\right)
=\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2k\Theta}.$$

Half of this is kinetic, so $\tfrac12Mu_{\rm rms}^2$ equals half the expression above, and

$$u_{\rm rms}^2=\frac{\hbar\omega}{2M}\coth\frac{\hbar\omega}{2k\Theta}.$$

The quantum is $\hbar\omega=0.0868$ eV and $k\Theta=0.0259$ eV. The hyperbolic cotangent is about 1.07, so zero-point motion dominates. The result is $u_{\rm rms}=0.61$ km/s, and $u_{\rm rms}/v=0.611/21.98=0.028$. The linear correction is $0.699\times0.028\approx0.019$, or 1.9% of $T_{\max}$.

The full formula gives 72.5 eV for carbon approaching at this speed and 69.7 eV for carbon receding at it. These values show a typical spread, not new limits, because an atom may move faster than its rms speed. The statement "at most 71 eV" belongs to stationary carbon; vibration blurs it by about 1.4 eV either way.

### (f) Carbon bound in the film

The maximum transfer is $71.1/4\approx18$ times the rough Si–C bond energy. In the binary model, $T_{\max}$ equals that bond energy at an ion energy of only

$$E=\frac{4\ \text{eV}}{0.711}=5.6\ \text{eV}.$$

This is not a threshold for removing carbon from the film. The recoil may be directed into the solid, its energy may be shared with neighbours, and most hits are off-centre.

Whether the carbon acts as a free atom depends on how quickly it is struck. In the universal potential, its momentum rises from 10% to 90% of the final value in 6.1 fs. This time is only an estimate: other screened potentials give up to 6.7 fs, and a small-basis density-functional curve for neutral Ar–C, which is steeper, gives roughly 4 fs. A vibration of 700 cm$^{-1}$ has a period of 48 fs, so a Si–C bond following its ordinary small vibrations has little time to respond. A C–H stretch, at roughly 3000 cm$^{-1}$, has a period of 11 fs. This is only about two to three times the collision time, depending on the potential, so the hydrogens cannot safely be ignored.

The opposite limiting model lets the whole CH$_3$ group, of mass 15.035 u, recoil as one rigid body. The same formula then gives

$$T=\frac{4(39.948)(15.035)}{(54.983)^2}\times100\ \text{eV}=79.5\ \text{eV}.$$

The group receives more than free carbon would because its mass is closer to that of argon. This energy belongs to the whole group, however. All its atoms move at the same speed, so the carbon carries the fraction $12.011/15.035$ of it, or 63.5 eV, which is less than free carbon would receive. The two models show how the treatment of the hydrogens matters. Both leave out the bond to the film, and they are not strict bounds. The comparison of times has a limit too. If the carbon moves at about half its final speed during the 6.1 fs, it travels

$$\tfrac12(0.0338\ \text{nm/fs})(6.1\ \text{fs})\approx0.1\ \text{nm},$$

which is comparable with the spacing of bonded atoms. Carbon driven straight at a neighbouring silicon atom can therefore begin a second collision before the first is over, and the two-body result then fails. This is the geometry of an ion that hits a methyl carbon along the Si–C axis from the methyl side. In a collinear Ar–C–Si model with a Morse Si–C bond of depth 4 eV, the carbon's kinetic energy peaks near 35 eV, about half the free-atom value.

An energy of 100 eV lies within the rough range of tens to hundreds of eV for ions reaching a biased wafer in plasma etching. Real ions arrive with a spread of energies. Within the elastic model the limit scales in proportion, so a 10 eV ion could give free carbon at most 7.1 eV. Two assumptions were varied for the 100 eV example. An excitation loss of 12 eV, chosen for illustration and not as a typical value, would lower the head-on transfer from 71 to 51 eV. A rigid methyl group would take up 79 eV as a whole, but its carbon would carry only about 63 eV of this. Carbon can also be removed by chemical reactions with plasma radicals, a process on which this collision limit places no restriction.

## Numbers as computed

```
argon mass: 39.948 u
carbon mass: 12.011 u
ion energy: 100.0 eV
mass ratio m/M: 3.326
relative mass difference (m-M)/(m+M): 0.5377
its square, fraction kept by ion: 0.2891
fraction transferred: 0.7109
maximum transfer: 71.09 eV = 1.139e-17 J
energy kept by ion: 28.91 eV
ion speed before: 21.98 km/s
ion speed after: 11.82 km/s
carbon speed after: 33.80 km/s
trajectory transfer, screened potential: 71.0907 eV
trajectory transfer, exponential: 71.0907 eV
energy of relative motion E_cm: 23.12 eV
closest approach, screened potential: 0.1101 nm
impact parameter 0.00 nm: recoil angle 0.00 deg, transfer 71.09 eV
impact parameter 0.03 nm: recoil angle 20.29 deg, transfer 62.54 eV
impact parameter 0.06 nm: recoil angle 39.20 deg, transfer 42.70 eV
impact parameter 0.10 nm: recoil angle 60.17 deg, transfer 17.59 eV
maximum transfer, Ar on H: 9.60 eV
maximum transfer, Ar on O: 81.68 eV
maximum transfer, Ar on Si: 96.96 eV
maximum transfer, He on C: 74.99 eV
rough Si-C bond energy: 4.0 eV
maximum transfer / bond energy: 17.8
ion energy where T_max = bond energy: 5.63 eV
temperature: 300 K; kT: 0.0259 eV
rough Si-C wavenumber: 700 1/cm
Si-C vibrational quantum: 0.0868 eV
rms carbon speed along line: 0.611 km/s
gain, carbon moving towards ion: 72.46 eV
gain, carbon moving away from ion: 69.69 eV
rough electronic excitation: 12.0 eV
head-on transfer with this excitation: 50.97 eV
rigid CH3 mass: 15.035 u
maximum transfer to rigid CH3: 79.47 eV
collision duration (10 to 90 % momentum): 6.10 fs
Si-C vibration period: 47.7 fs
rough C-H wavenumber: 3000 1/cm
C-H vibration period: 11.1 fs
ion energy / rest energy: 2.69e-09
```
